\section*{Interpolating tabulated form factors: error bounds for value and slope}

\subsection*{1. Premises and conventions}

A projector of angular momentum $l$ is $\beta_m(\mathbf r)=f(r)\,Y_{lm}(\hat{\mathbf r})$, with real orthonormal spherical harmonics. The radial function $f$ is real, vanishes for $r>r_c$, and has a finite integral $\int_0^{r_c}r^2|f|\,dr$. Lengths are in bohr and wave numbers in inverse bohr.

The plane wave of wave vector $\mathbf q$, normalised in a volume $\Omega$, has the expansion
\begin{equation}
\frac{e^{i\mathbf q\cdot\mathbf r}}{\sqrt\Omega}=\frac{4\pi}{\sqrt\Omega}\sum_{l'm'} i^{l'} j_{l'}(qr)\,Y_{l'm'}(\hat{\mathbf q})\,Y_{l'm'}(\hat{\mathbf r}).
\end{equation}
Orthonormality of the harmonics leaves one term in the overlap with $\beta_m$:
\begin{equation}
\langle\beta_m|\mathbf q\rangle=\frac{4\pi i^l}{\sqrt\Omega}\,Y_{lm}(\hat{\mathbf q})\,F_l(q),\qquad
F_l(q)=\int_0^{r_c} r^2 j_l(qr) f(r)\,dr .
\label{eq:F}
\end{equation}
The form factor $F_l$ carries no factor $4\pi$ in this convention.

$F_l$ is tabulated at $q_j=jh$, where $h=\Delta q$ is the step. Between $q_0$ and $q_1$ it is replaced by the cubic $P$ through the four values at $q_{-1},q_0,q_1,q_2$; other intervals follow by shifting the index. The evaluation point thus lies in the central interval of its four nodes. The error is $E=F_l-P$. Further notation:
\begin{equation}
\mu_p=\int_0^{r_c} r^p|f|\,dr,\qquad M_n=\sup_{q\in\mathbb R}\left|\frac{d^nF_l}{dq^n}\right| .
\end{equation}

\subsection*{2. Derivatives of the spherical Bessel functions}

For $-1\le t\le1$ the plane-wave expansion in Legendre polynomials reads
\begin{equation}
e^{ixt}=\sum_{l'}(2l'+1)\,i^{l'}j_{l'}(x)P_{l'}(t).
\end{equation}
Multiply by $P_l(t)$, integrate over $t$, and use $\int_{-1}^1P_lP_{l'}\,dt=2\delta_{ll'}/(2l+1)$:
\begin{equation}
j_l(x)=\frac{1}{2i^l}\int_{-1}^{1}e^{ixt}P_l(t)\,dt .
\label{eq:poisson}
\end{equation}
The integrand is smooth in $x$ and the interval is finite, so differentiation under the integral is allowed:
\begin{equation}
j_l^{(n)}(x)=\frac{1}{2i^l}\int_{-1}^{1}(it)^n e^{ixt}P_l(t)\,dt .
\label{eq:jn}
\end{equation}

Next, $|P_l(t)|\le1$ is needed. Laplace's integral is
\begin{equation}
P_l(t)=\frac1\pi\int_0^\pi\left(t+i\sqrt{1-t^2}\,\cos\varphi\right)^l d\varphi .
\end{equation}
The squared modulus of the bracket is $t^2+(1-t^2)\cos^2\varphi\le1$, which proves the claim. For real $x$ one also has $|e^{ixt}|=1$, hence
\begin{equation}
\left|j_l^{(n)}(x)\right|\le\frac12\int_{-1}^{1}|t|^n\,dt=\frac1{n+1}.
\label{eq:jbound}
\end{equation}

For $l=0$, even $n$ and $x=0$, Eq.~\eqref{eq:jn} gives $j_0^{(n)}(0)=(-1)^{n/2}/(n+1)$. A bound that serves all $l$ therefore cannot be smaller for even $n$.

For $l=1$ the factor $|P_1(t)|=|t|$ can be kept, which gives
\begin{equation}
\left|j_1^{(n)}(x)\right|\le\frac12\int_{-1}^{1}|t|^{n+1}dt=\frac1{n+2}.
\label{eq:j1bound}
\end{equation}

\subsection*{3. Derivatives of the form factor}

Differentiating Eq.~\eqref{eq:F} $n$ times brings down $r^n$. By Eq.~\eqref{eq:jbound} the differentiated integrand is at most $r^{n+2}|f|/(n+1)$ in modulus. This majorant does not depend on $q$ and is integrable, since $r^{n+2}\le r_c^n r^2$. Dominated convergence then justifies each differentiation, and
\begin{equation}
M_n\le\frac{\mu_{n+2}}{n+1}\le\frac{r_c^{\,n}\mu_2}{n+1}.
\label{eq:Mn}
\end{equation}
In the last step each derivative costs at most one factor $r_c$. For $l=1$, Eq.~\eqref{eq:j1bound} replaces $n+1$ by $n+2$.

The orders used below are
\begin{equation}
M_4\le\frac{\mu_6}{5},\qquad M_5\le\frac{\mu_7}{6}.
\label{eq:M45}
\end{equation}

\subsection*{4. The interpolating cubic and its remainder}

Put $q=q_0+sh$ with $0\le s\le1$. The cubic is $P=\sum_{i=-1}^{2}L_i(s)F_l(q_i)$, with
\begin{align}
L_{-1}&=-\frac{s(s-1)(s-2)}6, & L_0&=\frac{(s+1)(s-1)(s-2)}2,\nonumber\\
L_1&=-\frac{(s+1)s(s-2)}2, & L_2&=\frac{(s+1)s(s-1)}6 .
\label{eq:L}
\end{align}
Each $L_i$ is 1 at its own node and 0 at the other three.

Newton's remainder formula states
\begin{equation}
E(q)=W(q)\,G(q),\qquad W(q)=\prod_{i=-1}^{2}(q-q_i)=h^4w(s),
\label{eq:newton}
\end{equation}
where $w(s)=(s+1)s(s-1)(s-2)$ and $G(q)$ is the divided difference of $F_l$ on the five points $q_{-1},q_0,q_1,q_2,q$.

Since $F_l$ has continuous derivatives of every order, the Hermite--Genocchi formula applies:
\begin{equation}
G(q)=\int_{\Sigma}F_l^{(4)}\left(\lambda_0q_{-1}+\lambda_1q_0+\lambda_2q_1+\lambda_3q_2+\lambda_4q\right)d\lambda_1d\lambda_2d\lambda_3d\lambda_4 .
\label{eq:HG}
\end{equation}
Here $\Sigma$ is the simplex $\lambda_i\ge0$, $\sum_{i=0}^4\lambda_i=1$, whose volume in the four integration variables is $1/4!$. Therefore
\begin{equation}
|G(q)|\le\frac{M_4}{24}.
\label{eq:G}
\end{equation}

Differentiating Eq.~\eqref{eq:HG} with respect to $q$ brings down $\lambda_4$ and raises the order of the derivative to five. By symmetry the five integrals $\int_\Sigma\lambda_i$ are equal, and their sum is the volume $1/24$. Each equals $1/120$, so
\begin{equation}
|G'(q)|\le\frac{M_5}{120}.
\label{eq:Gp}
\end{equation}

\subsection*{5. Error of the value}

With $u=s-\frac12$ the node polynomial becomes
\begin{equation}
w=\left(u^2-\tfrac14\right)\left(u^2-\tfrac94\right).
\label{eq:w}
\end{equation}
In the central interval $u^2\le\frac14$. Both factors are then non-positive, and both moduli are largest at $u=0$. Hence $0\le w\le\frac14\cdot\frac94=\frac9{16}$, with the maximum at the midpoint. Equations~\eqref{eq:newton} and \eqref{eq:G} give
\begin{equation}
|E|\le\frac{9}{16}\cdot\frac{h^4M_4}{24}=\frac{3}{128}\,h^4M_4 .
\end{equation}
Inserting Eq.~\eqref{eq:M45} and then $\mu_6\le r_c^4\mu_2$ yields the main result:
\begin{equation}
\boxed{\;|E|\le\frac{3}{640}\,h^4\mu_6\le\frac{3}{640}\,(h r_c)^4\mu_2\;}
\label{eq:main}
\end{equation}
The bound holds for every $l$ and every real $q$. Halving the step divides it by 16.

\paragraph{The constant cannot be lowered.} Take $l=0$ and $f\ge0$. Then $F_0^{(4)}(0)=\mu_6/5$. Place the evaluation point at $q=h/2$ and let $h\to0$. All arguments in Eq.~\eqref{eq:HG} tend to zero, so $G\to\mu_6/120$ and $E/h^4\to\frac9{16}\cdot\frac{\mu_6}{120}=\frac{3}{640}\mu_6$. A smaller constant in front of $h^4\mu_6$ would be violated.

\paragraph{Ends of the table.} The interval $0\le q\le h$ is central if a value at $q_{-1}=-h$ is available. Replace $t$ by $-t$ in Eq.~\eqref{eq:poisson} and use $P_l(-t)=(-1)^lP_l(t)$. This gives $j_l(-x)=(-1)^lj_l(x)$, so
\begin{equation}
F_l(-h)=(-1)^lF_l(h).
\end{equation}
No further integral is needed. At the upper end the table must run one node beyond the last interval used.

If an outer interval is used instead, $\frac14\le u^2\le\frac94$. Equation~\eqref{eq:w} can be written $w=(u^2-\frac54)^2-1$, so $|w|$ reaches 1 at $u^2=\frac54$. The constant $\frac3{128}$ becomes $\frac1{24}$, larger by the factor $\frac{16}9$.

\subsection*{6. Error of the slope}

\paragraph{Why the slope is needed.} Stretch the crystal by a strain $\eta$ along the unit vector $\mathbf n$. Lengths along $\mathbf n$ scale by $1+\eta$, and the component $q_n=\mathbf q\cdot\mathbf n$ of a reciprocal-space vector scales by $1/(1+\eta)$. With $q_\perp$ the unchanged perpendicular component,
\begin{equation}
q(\eta)=\sqrt{q_\perp^2+\frac{q_n^2}{(1+\eta)^2}},\qquad
\left.\frac{dq}{d\eta}\right|_{0}=-\frac{q_n^2}{q}.
\label{eq:strain}
\end{equation}
The strain derivative of the overlap, and with it the stress, contains the radial part $-(q_n^2/q)F_l'(q)$. Because $q_n^2\le q^2$, a slope error $E'$ changes this part by at most $q|E'|$.

\paragraph{Bound.} The slope is taken from the same cubic, $P'(q)=h^{-1}\sum_iL_i'(s)F_l(q_i)$. Differentiating Eq.~\eqref{eq:newton} gives
\begin{equation}
E'=W'G+WG',\qquad W'=h^3\frac{dw}{ds},\qquad \frac{dw}{ds}=4u^3-5u .
\label{eq:Eprime}
\end{equation}
The derivative of $4u^3-5u$ is $12u^2-5$, which is negative for $u^2\le\frac14$. The function is therefore monotonic in the central interval, and its modulus is largest at the ends, where it equals 2. With Eqs.~\eqref{eq:G} and \eqref{eq:Gp},
\begin{equation}
|E'|\le\frac{h^3M_4}{12}+\frac{3h^4M_5}{640}.
\label{eq:slopeM}
\end{equation}
The moment bounds turn this into
\begin{equation}
\boxed{\;|E'|\le\frac{h^3\mu_6}{60}+\frac{h^4\mu_7}{1280}\le r_c\mu_2\left[\frac{(hr_c)^3}{60}+\frac{(hr_c)^4}{1280}\right]\;}
\label{eq:slope}
\end{equation}
One power of $h$ is lost against the value.

\paragraph{The order $h^3$ is attained.} At a node $W=0$, so the second term of $E'$ drops out. Approached from the right, a node $q_j$ has $s=0$ and $dw/ds=2$; approached from the left, it has $s=1$ and $dw/ds=-2$. For fixed $q_j$ and $h\to0$, $G\to F_l^{(4)}(q_j)/24$ on both sides, and
\begin{equation}
\frac{E'(q_j^{\pm})}{h^3}\to\pm\frac{F_l^{(4)}(q_j)}{12}.
\label{eq:node}
\end{equation}
At a node the slope error is thus of order $h^3$ if the fourth derivative does not vanish there. The two signs differ while $F_l'$ itself is continuous, so the interpolated slope jumps at the node. By Eq.~\eqref{eq:G} the jump is at most $h^3M_4/6$. The interpolated value is continuous, because both cubics pass through the tabulated point.

\subsection*{7. Errors already in the table}

Let each tabulated value be wrong by at most $\delta$. The interpolated value then changes by at most $\delta\sum_i|L_i|$. In the central interval $L_0,L_1\ge0$ and $L_{-1},L_2\le0$. The four weights sum to 1, since a constant is reproduced. Therefore
\begin{equation}
\sum_i|L_i|=1-2(L_{-1}+L_2)=1+s(1-s)\le\frac54 .
\label{eq:leb}
\end{equation}

For the slope the factor is $h^{-1}\sum_i|L_i'|$. Here $L_0'<0$ and $L_1'>0$ throughout the interval. The derivative $L_{-1}'$ changes from negative to positive at $s_1=1-1/\sqrt3$, and $L_2'$ does so at $1-s_1$. This leaves two cases; the range $s\ge1-s_1$ mirrors the first.
\begin{equation}
\sum_i|L_i'|=
\begin{cases}
\frac73-3\left(s-\frac13\right)^2, & 0\le s\le s_1,\\[2pt]
\frac43+4s(1-s), & s_1\le s\le1-s_1 .
\end{cases}
\label{eq:lebslope}
\end{equation}
Both expressions are at most $\frac73$. Table errors add at most $\frac54\delta$ to the value bound and $\frac{7\delta}{3h}$ to the slope bound. The second contribution grows when the step is reduced at fixed $\delta$.

\subsection*{8. Propagation to a projection}

Let a state have plane-wave coefficients $c_{\mathbf q}$ with $\sum|c_{\mathbf q}|^2=1$ over $N$ plane waves. Its projections are $b_m=\sum_{\mathbf q}c_{\mathbf q}\langle\beta_m|\mathbf q\rangle$. The error of the vector $(b_{-l},\dots,b_l)$ follows from Eq.~\eqref{eq:F}, the triangle inequality, and the addition theorem $\sum_mY_{lm}^2=(2l+1)/4\pi$:
\begin{equation}
\|\delta b\|\le\sqrt{\frac{4\pi(2l+1)}{\Omega}}\;\max|E|\sum_{\mathbf q}|c_{\mathbf q}|
\le\sqrt{\frac{4\pi(2l+1)N}{\Omega}}\;\max|E| .
\end{equation}
The last step is the Cauchy--Schwarz inequality. At fixed $N$ and $\Omega$ the bound on the projection error inherits the order $h^4$.

\subsection*{9. Numerical illustration: projectors for Si}

Given are $r_c=$ 1.8 bohr and $h=$ 0.01 per bohr, so $a=hr_c=$ 0.0180. The first row of the table below holds for any $f$ confined to this $r_c$. The other two rows use assumed model shapes with an arbitrary amplitude $A>0$; their numbers belong to the model:
\begin{equation}
f_s=A\left(1-\frac{r^2}{r_c^2}\right)^2,\qquad
f_p=A\,\frac{r}{r_c}\left(1-\frac{r^2}{r_c^2}\right)^2 .
\end{equation}

\paragraph{Moments.} With $x=r/r_c$ the integrals are elementary. For $f_s$ they give $\mu_6=\frac5{33}r_c^4\mu_2$ and $\mu_7=\frac7{64}r_c^5\mu_2$. For $f_p$ they give $\mu_6=\frac15r_c^4\mu_2$ and $\mu_7=\frac{64}{429}r_c^5\mu_2$. The $p$ row uses the sharper $l=1$ bounds $M_4\le\mu_6/6$ and $M_5\le\mu_7/7$. The value bounds become
\begin{equation}
\frac{|E|}{\mu_2}\le\frac{a^4}{1408}\quad(s),\qquad \frac{|E|}{\mu_2}\le\frac{a^4}{1280}\quad(p),
\end{equation}
and Eq.~\eqref{eq:slopeM} gives the slope bounds
\begin{equation}
\frac{|E'|}{r_c\mu_2}\le\frac{a^3}{396}+\frac{7a^4}{81920}\quad(s),\qquad
\frac{|E'|}{r_c\mu_2}\le\frac{a^3}{360}+\frac{a^4}{10010}\quad(p).
\end{equation}

\begin{center}
\begin{tabular}{lcc}
\hline
Projector & bound on $|E|/\mu_2$ & bound on $|E'|/(r_c\mu_2)$\\
\hline
any $f$, any $l$ & 4.92 × 10⁻¹⁰ & 9.73 × 10⁻⁸\\
model $s$ & 7.46 × 10⁻¹¹ & 1.47 × 10⁻⁸\\
model $p$ & 8.20 × 10⁻¹¹ & 1.62 × 10⁻⁸\\
\hline
\end{tabular}
\end{center}

\paragraph{Direct check.} For the $s$ model $\mu_2=F_0(0)$. Integrating the power series of $j_0$ term by term gives, with $y=qr_c$,
\begin{equation}
g(y)=\frac{F_0(q)}{F_0(0)}=1-\frac{y^2}{18}+\frac{y^4}{792}-\frac{y^6}{61776}+\dots
\end{equation}
At $q=h/2$ the weights are $-\frac1{16},\frac9{16},\frac9{16},-\frac1{16}$. With $g(-a)=g(a)$ the error is
\begin{equation}
\frac{E(h/2)}{\mu_2}=g\left(\tfrac a2\right)-\frac{9+8g(a)-g(2a)}{16}.
\end{equation}
Its value is 7.46 × 10⁻¹¹, which agrees with the $s$ bound to within one part in a thousand. At $q=0$ the true slope is zero, and the slope of the cubic in the first interval leaves
\begin{equation}
\frac{E'(0^+)}{r_c\mu_2}=\frac{3+g(2a)-4g(a)}{6a}.
\end{equation}
Its value is 1.47 × 10⁻⁸, in agreement with $a^3/396$ to the same accuracy.

\paragraph{Consequence for stress and step.} At $q=$ 5 per bohr the radial part of the strain derivative errs by at most 8.76 × 10⁻⁷ in units of $\mu_2$. This is 1780 times the general value bound. Conversely, a tolerance $|E|\le\tau\mu_2$ is met for every confined $f$ if
\begin{equation}
h\le\frac1{r_c}\left(\frac{640\,\tau}{3}\right)^{1/4}.
\end{equation}
For $\tau=$ 10⁻⁸ this permits a step of 0.0212 per bohr.